# Chern numbers modulo two and four from rotation eigenvalues: verification in Python

```python
# Result under test, for spinless bands with a direct gap above the occupied set:
#   twofold rotation:   (-1)^C = product of zeta(Gamma) zeta(X) zeta(Y) zeta(M)
#   fourfold rotation:     i^C = product of xi(Gamma) xi(M) zeta(X)
# C    : Chern number, (1/2pi) * integral of F, F = tr(dx Ay - dy Ax), A = i<u|grad u>
# xi   : eigenvalue of the counterclockwise fourfold rotation on occupied Bloch states
# zeta : eigenvalue of the twofold rotation on occupied Bloch states
# D    : rotation matrix on the orbitals; tau : orbital positions (lattice constant 1)
# V(G) = diag(exp(i G.tau)), with H(k+G) = V(G)^+ H(k) V(G) and D H(k) D^+ = H(Rk)
# Energies of the s, p+ model are in units of t, twice the magnitude of each of its
# hopping amplitudes; wave vectors are in inverse lattice constants.
import itertools
from collections import Counter
import numpy as np

pi = np.pi
GAMMA, X, Y, M = (np.array(p) * pi for p in ([0., 0.], [1., 0.], [0., 1.], [1., 1.]))
B1, B2 = 2 * X, 2 * Y
ROT4 = np.array([[0., -1.], [1., 0.]])
ROT2 = -np.eye(2)
ORIGIN = np.zeros(2)
CELL_CENTRE = np.array([0.5, 0.5])


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def phase_matrix(G, tau):
    return np.diag(np.exp(1j * tau @ G))


def random_model(rng, tau, D, rot, order):
    """Random short-range Hamiltonian, averaged over the rotation group."""
    cells = np.array(list(itertools.product((-1, 0, 1), repeat=2)), float)
    size = len(tau)
    hop = rng.normal(size=(9, size, size)) + 1j * rng.normal(size=(9, size, size))
    hop *= np.where(np.abs(cells).sum(1) > 0, 0.6, 1.0)[:, None, None]

    def bare(k):
        h = np.tensordot(np.exp(1j * k @ cells.T), hop, 1)
        e = np.exp(1j * k @ tau.T)
        h = np.conj(e)[..., :, None] * h * e[..., None, :]
        return h + dagger(h)

    def hamiltonian(k):
        total, q, power = 0, np.asarray(k, float), np.eye(size, dtype=complex)
        for _ in range(order):
            total = total + dagger(power) @ bare(q) @ power
            q, power = q @ rot.T, D @ power
        return total / order
    return hamiltonian


def grid_states(H, tau, n_grid):
    """Eigenstates on the full zone, closed at the far edges by u(k+G) = V(G)^+ u(k)."""
    s = 2 * pi * np.arange(n_grid) / n_grid
    k = np.stack(np.meshgrid(s, s, indexing="ij"), -1)
    E, U = np.linalg.eigh(H(k))
    U = np.concatenate([U, dagger(phase_matrix(B1, tau)) @ U[:1]], 0)
    U = np.concatenate([U, dagger(phase_matrix(B2, tau)) @ U[:, :1]], 1)
    return E, U


def chern_from_plaquettes(E, U, n):
    """Chern number from gauge-invariant plaquette fluxes; no rotation labels used."""
    u = U[..., :n]
    lx = np.linalg.det(dagger(u[:-1]) @ u[1:])
    ly = np.linalg.det(dagger(u[:, :-1]) @ u[:, 1:])
    flux = -np.angle(lx[:, :-1] * ly[1:] * np.conj(lx[:, 1:]) * np.conj(ly[:-1]))
    c = flux.sum() / (2 * pi)
    assert abs(c - round(c)) < 1e-7
    return round(c), np.abs(flux).max(), (E[..., n] - E[..., n - 1]).min()


def rotation_labels(H, tau, D, rot, K, n, centre=ORIGIN):
    """Eigenvalues of the rotation about 'centre' on the occupied Bloch states at K."""
    B = phase_matrix(rot @ K - K, tau - centre) @ D
    h = H(K)
    assert np.abs(B @ h - h @ B).max() < 1e-9
    u = np.linalg.eigh(h)[1][:, :n]
    labels = np.linalg.eigvals(dagger(u) @ B @ u)
    assert np.abs(np.abs(labels) - 1).max() < 1e-7
    return labels


def fourfold_product(H, tau, D, n, centre=ORIGIN):
    return (np.prod(rotation_labels(H, tau, D, ROT4, GAMMA, n, centre))
            * np.prod(rotation_labels(H, tau, D, ROT4, M, n, centre))
            * np.prod(rotation_labels(H, tau, D @ D, ROT2, X, n, centre)))


def twofold_product(H, tau, D2, n):
    return np.prod([np.prod(rotation_labels(H, tau, D2, ROT2, K, n))
                    for K in (GAMMA, X, Y, M)])


def curvature(H, k, n, step=1e-4):
    """Trace of the Berry curvature from the sum over occupied-empty pairs."""
    E, U = np.linalg.eigh(H(k))
    dx, dy = np.array([step, 0.]), np.array([0., step])
    hx = dagger(U) @ ((H(k + dx) - H(k - dx)) / (2 * step)) @ U
    hy = dagger(U) @ ((H(k + dy) - H(k - dy)) / (2 * step)) @ U
    gap2 = (E[..., :n, None] - E[..., None, n:]) ** 2
    pairs = hx[..., :n, n:] * np.swapaxes(hy[..., n:, :n], -1, -2) / gap2
    return -2 * pairs.sum((-1, -2)).imag


def flux_in_rectangle(H, n, x0, x1, y0, y1, points):
    z, w = np.polynomial.legendre.leggauss(points)
    kx, ky = x0 + (x1 - x0) * (z + 1) / 2, y0 + (y1 - y0) * (z + 1) / 2
    k = np.stack(np.meshgrid(kx, ky, indexing="ij"), -1)
    return w @ curvature(H, k, n) @ w * (x1 - x0) * (y1 - y0) / 4


def polyline(corners, steps=300):
    s = np.linspace(0, 1, steps + 1)[:, None]
    return np.concatenate([a + s * (b - a) for a, b in zip(corners[:-1], corners[1:])])


def wilson_line(H, path, n):
    u = np.linalg.eigh(H(path))[1][..., :n]
    projectors = u @ dagger(u)
    W = projectors[0]
    for P in projectors[1:]:
        W = P @ W
    return W


def loop_determinant(H, corners, n, steps=300):
    corners = [np.asarray(c, float) for c in corners]
    W = wilson_line(H, polyline(corners, steps), n)
    u = np.linalg.eigh(H(corners[0]))[1][:, :n]
    return np.linalg.det(dagger(u) @ W @ u)


def unit(z):
    return z / abs(z)


def show(z):
    return f"{round(z.real):+d}{round(z.imag):+d}i"


# Label of the orbital x+iy under (R psi)(r) = psi(R^-1 r), found by rotating a point.
point = np.array([0.3, 0.8])
back = ROT4.T @ point
P_PLUS = complex(*back) / complex(*point)

# Fourfold test family: s, p+, p- at the centre, s at the cell centre, s on two edges.
tau4 = np.array([[0, 0], [0, 0], [0, 0], [.5, .5], [.5, 0], [0, .5]], float)
D4 = np.zeros((6, 6), complex)
D4[0, 0], D4[1, 1], D4[2, 2], D4[3, 3] = 1, P_PLUS, np.conj(P_PLUS), 1
D4[5, 4] = D4[4, 5] = 1
# Twofold test family: s and p at the centre, s and p on edges, a pair at general places.
tau2 = np.array([[0, 0], [0, 0], [.5, 0], [0, .5], [.2, .13], [-.2, -.13]], float)
D2 = np.diag([1, -1, 1, -1, 0, 0]).astype(complex)
D2[4, 5] = D2[5, 4] = 1

rng = np.random.default_rng(7)
tallies, best = {}, {}
for name, tau, D, rot, order, count in (("fourfold", tau4, D4, ROT4, 4, 80),
                                        ("twofold", tau2, D2, ROT2, 2, 30)):
    assert np.allclose(np.linalg.matrix_power(D, order), np.eye(6))
    tally, best_gap = Counter(), 0
    for _ in range(count):
        H = random_model(rng, tau, D, rot, order)
        k = rng.uniform(-pi, pi, 2)
        V = phase_matrix(B1 + B2, tau)
        assert np.allclose(H(k + B1 + B2), dagger(V) @ H(k) @ V)
        assert np.allclose(H(rot @ k), D @ H(k) @ dagger(D))
        E, U = grid_states(H, tau, 36)
        for n in range(1, 6):
            C, largest, gap = chern_from_plaquettes(E, U, n)
            if gap < 0.1 or largest > 1.0:
                continue  # grid too coarse to trust the plaquette Chern number
            if order == 4:
                assert abs(fourfold_product(H, tau, D, n) - 1j ** C) < 1e-6
                assert abs(fourfold_product(H, tau, D, n, CELL_CENTRE) - 1j ** C) < 1e-6
                assert abs(twofold_product(H, tau, D @ D, n) - (-1) ** C) < 1e-6
            else:
                assert abs(twofold_product(H, tau, D, n) - (-1) ** C) < 1e-6
            tally[C] += 1
            if C % 2 and gap > best_gap:
                best_gap, best[name] = gap, (H, n, C)
    residues = Counter()
    for C, number in tally.items():
        residues[C % order] += number
    assert all(residues[r] >= 3 for r in range(order)), residues
    tallies[name] = (tally, residues)

# Separate steps of the argument, on the fourfold random model with the widest gap, C odd.
H, n, C = best["fourfold"]
k = rng.uniform(-pi, pi, (5, 2))
assert np.allclose(curvature(H, k @ ROT4.T, n), curvature(H, k, n), rtol=1e-5, atol=1e-6)
x0, x1, y0, y1 = 0.3, 1.1, 0.2, 0.9
patch_flux = flux_in_rectangle(H, n, x0, x1, y0, y1, 40)
patch_loop = loop_determinant(H, [(x0, y0), (x1, y0), (x1, y1), (x0, y1), (x0, y0)], n)
assert abs(unit(patch_loop) - np.exp(1j * patch_flux)) < 1e-3  # finite path steps
p, q = polyline([GAMMA, X]), polyline([X, M])
Wp, Wq, V2 = wilson_line(H, p, n), wilson_line(H, q, n), phase_matrix(B2, tau4)
assert np.allclose(wilson_line(H, polyline([GAMMA, Y]), n), D4 @ Wp @ dagger(D4))
assert np.allclose(wilson_line(H, polyline([Y, M]), n),
                   dagger(V2) @ dagger(D4) @ Wq @ D4 @ V2)
wedge = loop_determinant(H, [GAMMA, X, M, Y, GAMMA], n)
assert abs(unit(wedge) - fourfold_product(H, tau4, D4, n)) < 1e-6
assert abs(unit(wedge) - 1j ** C) < 1e-6
random_case = (n, C, patch_flux, np.angle(patch_loop), wedge)

# Half-zone flux and loop on the twofold random model with the widest gap, C odd.
H, n, C = best["twofold"]
half_flux = (flux_in_rectangle(H, n, 0, pi, -pi, 0, 90)
             + flux_in_rectangle(H, n, 0, pi, 0, pi, 90))
assert abs(half_flux - pi * C) < 1e-3  # quadrature of a peaked curvature
half_loop = loop_determinant(H, [GAMMA, -Y, X - Y, M, Y, GAMMA], n)
assert abs(unit(half_loop) - (-1) ** C) < 1e-6
half_case = (n, C, half_flux, half_loop)


# Worked example: s and p+ orbitals on each site of a square lattice.
def sp_model(m):
    def hamiltonian(k):
        k = np.asarray(k, float)
        f = np.sin(k) + np.sin(2 * k)
        dz = m - np.cos(k).sum(-1)
        off = f[..., 0] + 1j * f[..., 1]
        return np.stack([np.stack([dz + 0j, off], -1),
                         np.stack([np.conj(off), -dz + 0j], -1)], -2)
    return hamiltonian


tau_sp, D_sp = np.zeros((2, 2)), np.diag([1, P_PLUS])
print("Energies in units of t, twice the hopping amplitude; lattice constant 1; fluxes in radians")
print(f"fourfold label of the orbital x+iy: {show(P_PLUS)}")
print("Lower band of the s, p+ model: labels, product, Chern number, grid gap")
found = {}
for m in (3.0, 1.0, 0.25, -0.5, -1.25, -1.75, -3.0):
    H = sp_model(m)
    k = rng.uniform(-pi, pi, 2)
    assert np.allclose(H(ROT4 @ k), D_sp @ H(k) @ dagger(D_sp))
    E, U = grid_states(H, tau_sp, 96)
    C, largest, gap = chern_from_plaquettes(E, U, 1)
    assert largest < 1.0
    labels = [rotation_labels(H, tau_sp, D_sp, ROT4, GAMMA, 1)[0],
              rotation_labels(H, tau_sp, D_sp, ROT4, M, 1)[0],
              rotation_labels(H, tau_sp, D_sp @ D_sp, ROT2, X, 1)[0]]
    assert abs(np.prod(labels) - 1j ** C) < 1e-8
    found[m] = (C, labels)
    print(f"m={m:+.2f} xi(Gamma)={show(labels[0])} xi(M)={show(labels[1])} "
          f"zeta(X)={round(labels[2].real):+d} product={show(np.prod(labels))} "
          f"C={C:+d} gap={gap:.3f} t")

assert np.allclose(found[1.0][1], found[0.25][1])
assert abs(found[1.0][0] - found[0.25][0]) == 4
for m in (1.0, 0.25):
    H, C = sp_model(m), found[m][0]
    for name, K in (("Gamma", GAMMA), ("X", X), ("M", M)):
        e = np.linalg.eigvalsh(H(K))
        print(f"m={m:.2f} energies at {name}: {e[0]:+.3f}, {e[1]:+.3f} t")
    flux = flux_in_rectangle(H, 1, 0, pi, 0, pi, 200)
    assert abs(flux - pi * C / 2) < 1e-4
    loop = loop_determinant(H, [GAMMA, X, M, Y, GAMMA], 1, 1000)
    assert abs(unit(loop) - 1j ** C) < 1e-7
    print(f"m={m:.2f} quarter-zone flux: {flux:.5f} rad; pi*C/2 = {pi * C / 2:.5f} rad")
    print(f"m={m:.2f} wedge loop, 1000 steps per edge: modulus {abs(loop):.4f}, "
          f"phase {np.angle(loop):.5f} rad")

closing = np.array([[0, 1], [0, -1], [1, 0], [-1, 0]]) * 2 * pi / 3
e = np.linalg.eigvalsh(sp_model(0.5)(closing))
assert np.abs(e).max() < 1e-12
print(f"m=0.50 largest gap at the four points (0,+-2pi/3), (+-2pi/3,0): "
      f"{abs((e[:, 1] - e[:, 0]).max()):.6f} t")
H = sp_model(1.0)
xi_m = rotation_labels(H, tau_sp, D_sp, ROT4, M, 1, CELL_CENTRE)[0]
zeta_x = rotation_labels(H, tau_sp, D_sp @ D_sp, ROT2, X, 1, CELL_CENTRE)[0]
shifted = fourfold_product(H, tau_sp, D_sp, 1, CELL_CENTRE)
assert abs(shifted - np.prod(found[1.0][1])) < 1e-8
print(f"m=1.00 about the cell centre: xi(M)={show(xi_m)} "
      f"zeta(X)={round(zeta_x.real):+d} product={show(shifted)}")

print("Random six-orbital models")
for name, (tally, residues) in tallies.items():
    print(f"{name}: {sum(tally.values())} gapped cases; cases per Chern number: "
          + ", ".join(f"{c:+d}:{tally[c]}" for c in sorted(tally)))
    print(f"{name}: cases per residue of C: "
          + ", ".join(f"{r}:{residues[r]}" for r in sorted(residues)))
n, C, patch_flux, patch_phase, wedge = random_case
print(f"fourfold sample: {n} occupied bands, C={C:+d}")
print(f"  patch flux {patch_flux:.5f} rad, Wilson phase {patch_phase:.5f} rad")
print(f"  wedge loop: modulus {abs(wedge):.4f}, phase/pi {np.angle(wedge) / pi:+.5f}")
n, C, half_flux, half_loop = half_case
print(f"twofold sample: {n} occupied bands, C={C:+d}")
print(f"  half-zone flux/pi {half_flux / pi:+.5f}")
print(f"  half-zone loop: modulus {abs(half_loop):.4f}, "
      f"cosine of phase {unit(half_loop).real:+.5f}")
print("every check passed")
```

Output:

```
Energies in units of t, twice the hopping amplitude; lattice constant 1; fluxes in radians
fourfold label of the orbital x+iy: +0-1i
Lower band of the s, p+ model: labels, product, Chern number, grid gap
m=+3.00 xi(Gamma)=+0-1i xi(M)=+0-1i zeta(X)=-1 product=+1+0i C=+0 gap=2.000 t
m=+1.00 xi(Gamma)=+1+0i xi(M)=+0-1i zeta(X)=-1 product=+0+1i C=+1 gap=0.880 t
m=+0.25 xi(Gamma)=+1+0i xi(M)=+0-1i zeta(X)=-1 product=+0+1i C=-3 gap=0.431 t
m=-0.50 xi(Gamma)=+1+0i xi(M)=+0-1i zeta(X)=+1 product=+0-1i C=-1 gap=0.808 t
m=-1.25 xi(Gamma)=+1+0i xi(M)=+0-1i zeta(X)=+1 product=+0-1i C=+3 gap=0.381 t
m=-1.75 xi(Gamma)=+1+0i xi(M)=+0-1i zeta(X)=+1 product=+0-1i C=-1 gap=0.431 t
m=-3.00 xi(Gamma)=+1+0i xi(M)=+1+0i zeta(X)=+1 product=+1+0i C=+0 gap=2.000 t
m=1.00 energies at Gamma: -1.000, +1.000 t
m=1.00 energies at X: -1.000, +1.000 t
m=1.00 energies at M: -3.000, +3.000 t
m=1.00 quarter-zone flux: 1.57080 rad; pi*C/2 = 1.57080 rad
m=1.00 wedge loop, 1000 steps per edge: modulus 0.9908, phase 1.57080 rad
m=0.25 energies at Gamma: -1.750, +1.750 t
m=0.25 energies at X: -0.250, +0.250 t
m=0.25 energies at M: -2.250, +2.250 t
m=0.25 quarter-zone flux: -4.71239 rad; pi*C/2 = -4.71239 rad
m=0.25 wedge loop, 1000 steps per edge: modulus 0.9789, phase 1.57080 rad
m=0.50 largest gap at the four points (0,+-2pi/3), (+-2pi/3,0): 0.000000 t
m=1.00 about the cell centre: xi(M)=+0+1i zeta(X)=+1 product=+0+1i
Random six-orbital models
fourfold: 204 gapped cases; cases per Chern number: -5:5, -4:5, -3:20, -2:16, -1:34, +0:33, +1:46, +2:16, +3:16, +4:4, +5:4, +6:4, +7:1
fourfold: cases per residue of C: 0:42, 1:70, 2:36, 3:56
twofold: 54 gapped cases; cases per Chern number: -2:3, -1:14, +0:14, +1:13, +2:7, +3:2, +4:1
twofold: cases per residue of C: 0:25, 1:29
fourfold sample: 2 occupied bands, C=+1
  patch flux 0.30932 rad, Wilson phase 0.30932 rad
  wedge loop: modulus 0.9649, phase/pi +0.50000
twofold sample: 1 occupied bands, C=-1
  half-zone flux/pi -1.00000
  half-zone loop: modulus 0.9390, cosine of phase -1.00000
every check passed
```
